# How Large Is Small-Polaron Mobility in a Memory Oxide?

**Question.** A charge in an oxide is localized by the lattice distortion it creates. It moves by hops of 0.3 nm, with an activation energy of 0.2 eV and a prefactor of \(10^{13}\) per second. How large is its mobility at room temperature, how does it scale, and which neglected effects could change its order of magnitude?

**Answer.** The mobility follows from the hop rate in two moves: from rate to diffusion, and from diffusion to drift in a weak field.

### From hop rate to diffusion

Take equivalent sites on a simple cubic lattice of spacing \(a\), few carriers, and no traps. The prefactor \(\nu\) is assigned to a hop to each one of the six neighbours, so that

\[
\Gamma=\nu e^{-E/kT}
\]

is the rate per neighbour and \(6\Gamma\) is the total escape rate. At \(T=300\) K, \(kT=0.02585\) eV and \(E/kT=7.736\). Hence

\[
\Gamma=10^{13}\times4.367\times10^{-4}\ \mathrm{s^{-1}}
=4.37\times10^{9}\ \mathrm{s^{-1}} .
\]

The mean dwell time, \(1/(6\Gamma)=38\) ps, is far longer than the vibration time \(1/\nu=0.1\) ps. If the lattice relaxes within some tens of vibrations, it forgets the previous hop, and successive hops are independent.

After \(N\) independent hops \(\mathbf d_n\), the mean square displacement is \(\sum_{n,m}\langle\mathbf d_n\cdot\mathbf d_m\rangle\). Terms with \(n\ne m\) vanish because opposite directions are equally likely, which leaves \(Na^2\). The mean number of hops in time \(t\) is \(6\Gamma t\). Comparison with the three-dimensional definition of \(D\) gives

\[
\langle r^2\rangle=6\Gamma a^2t=6Dt
\quad\Longrightarrow\quad D=a^2\Gamma .
\]

The six neighbours cancel the six in the definition. Here \(D=(3\times10^{-8}\ \mathrm{cm})^2\,\Gamma=3.93\times10^{-6}\ \mathrm{cm^2/s}\).

### From diffusion to drift

Let a field \(F\) lower the energy by \(\varepsilon=eFa\) for a hop along one cube axis. Describe the lattice by a coordinate \(q\) that is 0 when relaxed around the initial site and 1 when relaxed around the final site. With reorganization energy \(\lambda\), the two energies are

\[
U_i=\lambda q^2,\qquad U_f=\lambda(q-1)^2-\varepsilon .
\]

Setting them equal gives \(2\lambda q=\lambda-\varepsilon\). The barrier is the initial energy at this crossing:

\[
E_+=\lambda\left(\frac{\lambda-\varepsilon}{2\lambda}\right)^2
=\frac{(\lambda-\varepsilon)^2}{4\lambda}
=\frac{\lambda}{4}-\frac{\varepsilon}{2}+\frac{\varepsilon^2}{4\lambda}.
\]

At zero field \(E=\lambda/4\), so \(\lambda=0.8\) eV. The reverse hop has \(\varepsilon\to-\varepsilon\). Sideways hops cancel on average. With \(\nu\) independent of field, the drift velocity is

\[
v=a(\Gamma_+-\Gamma_-)
=2a\Gamma\,e^{-\varepsilon^2/(4\lambda kT)}
\sinh\frac{\varepsilon}{2kT}.
\]

For \(\varepsilon\ll2kT\), the hyperbolic sine equals its argument and the Gaussian factor tends to one. Then \(v=a\Gamma\,eFa/kT\), and

\[
\boxed{\mu=\frac{v}{F}=\frac{ea^2\nu}{kT}e^{-E/kT}=\frac{eD}{kT}} .
\]

With \(kT\) in eV, \(e/kT\) is \(1/0.02585\) per volt. The numbers are

\[
\mu=0.348\times4.37\times10^{-4}\ \mathrm{cm^2/Vs}
=1.5\times10^{-4}\ \mathrm{cm^2/Vs},
\]

or \(1.5\times10^{-8}\ \mathrm{m^2/Vs}\). The mobility is therefore near \(10^{-4}\ \mathrm{cm^2/Vs}\) with this meaning of \(\nu\). If \(10^{13}\ \mathrm{s^{-1}}\) were the prefactor of the total escape rate, each neighbour would receive one sixth of it and \(\mu\) would be \(2.5\times10^{-5}\ \mathrm{cm^2/Vs}\).

The size can also be read from

\[
\mu=\frac{ea^2}{\hbar}\,\frac{\hbar\Gamma}{kT},
\qquad \frac{ea^2}{\hbar}=1.37\ \mathrm{cm^2/Vs}.
\]

The result lies four orders of magnitude below this scale because the energy width \(\hbar\Gamma\) associated with hopping is tiny compared with \(kT\). This is consistent with a picture of localized charges.

### Scaling with barrier and temperature

At fixed \(\Gamma\), mobility grows as \(a^2\). In a material, a longer hop also changes the electronic coupling and possibly \(E\), so this is not a complete law for changing the spacing.

The barrier matters more. An error of 0.05 eV changes \(\mu\) by a factor of 6.9 at 300 K, while a barrier of 0.211 eV would give \(10^{-4}\ \mathrm{cm^2/Vs}\).

For temperature, put \(\beta=1/kT\). Then \(\ln\mu=\text{constant}+\ln\beta-\beta E\), and

\[
-\frac{d\ln\mu}{d\beta}=E-kT=0.174\ \mathrm{eV}
\quad\text{at 300 K}.
\]

The slope of \(\ln\mu\) is thus smaller than the hop barrier; the slope of \(\ln(\mu T)\) gives \(E\) itself when \(\nu\) does not depend on temperature. The weak-coupling prefactor derived below varies as \(T^{-1/2}\) and would lower both slopes by a further \(kT/2\). At 358 K, with \(E\) and \(\nu\) held fixed, \(\mu\) rises to \(4.5\times10^{-4}\ \mathrm{cm^2/Vs}\), a factor of 2.9.

### Strong fields

Dividing the full velocity by \(\mu F\) gives

\[
\frac{v}{\mu F}=\frac{\sinh x}{x}\,
e^{-\varepsilon^2/(4\lambda kT)},\qquad
x=\frac{\varepsilon}{2kT}.
\]

This ratio is 1.05 at 1 MV/cm, 2.4 at 5 MV/cm and 9.6 at 10 MV/cm. The last field is roughly where SiO2 breaks down, so the increase there is a model value at the edge of use.

At 1 MV/cm, the mean drift time across 5 nm is 3.1 ns. During that time the diffusive spread along the field, estimated as \(\sqrt{2Dt}\) with the zero-field \(D\), is about 1.6 nm; the field widens it slightly. Individual crossing times therefore vary appreciably.

### Quantum motion of the lattice

The Boltzmann factor treats the nuclei classically. To size the correction, let \(J\) be a weak electronic coupling between the two sites. The golden rule gives a rate \((2\pi/\hbar)J^2\) times the probability per unit energy that the site energies match.

Classically, the gap is \(U_f-U_i=\lambda(1-2q)\). In the initial well \(q\) has variance \(kT/(2\lambda)\), so the gap has mean \(\lambda\) and variance \(2\lambda kT\). Its Gaussian density at zero is

\[
\rho_c=\frac{e^{-\lambda/4kT}}{\sqrt{4\pi\lambda kT}} .
\]

For one quantum mode of energy \(\hbar\omega\), energy conservation between equal sites links level \(n\) to level \(n\) of the shifted well. The shift operator is \(e^{-S/2}e^{\alpha b^\dagger}e^{-\alpha b}\), with \(b\) the lowering operator and \(\alpha^2=S=\lambda/\hbar\omega\). Expanding both exponentials gives the overlap

\[
\langle n|n'\rangle=e^{-S/2}\sum_{k=0}^{n}
\frac{(-S)^k}{(k!)^2}\frac{n!}{(n-k)!}
=e^{-S/2}L_n(S),
\]

where \(n'=n\) labels the shifted level and \(L_n\) is a Laguerre polynomial. If the levels are broadened enough to be replaced by one final level per \(\hbar\omega\), the quantum density is

\[
\rho_q=\frac{1-e^{-\hbar\omega/kT}}{\hbar\omega}
\sum_{n=0}^{\infty}e^{-n\hbar\omega/kT}e^{-S}L_n^2(S).
\]

The correction is \(\rho_q/\rho_c\). With \(\lambda\) fixed at 0.8 eV, it is 1.6 for a mode of 0.041 eV, which is \(h\nu\), and 22 for a stiff mode of 0.13 eV, a rough Si–O stretching energy. The second case places all the reorganization energy in the stiff mode; a real oxide shares it among modes. Its level spacing is about \(5kT\), so the value also depends on what broadens the levels. The soft modes that do so take a share of \(\lambda\), and 22 indicates an order of magnitude only.

These factors apply if 0.2 eV is the classical barrier. If it is instead a slope measured near 300 K, quantum motion has already lowered that slope below \(\lambda/4\). Then \(\lambda\) is larger than 0.8 eV, and these factors do not apply.

### Electronic coupling

Equating the classical golden-rule prefactor to \(\nu\) gives

\[
J^2=\frac{\hbar\nu}{2\pi}\sqrt{4\pi\lambda kT},
\qquad J=0.023\ \mathrm{eV}.
\]

Well below this value, where the golden rule holds, the prefactor falls as \(J^2\). At this \(J\) the weak-coupling prefactor has reached the vibration frequency, which caps the rate of barrier crossings. The golden rule is then at the edge of its use and overestimates the prefactor, and the dependence on \(J\) is already weaker than \(J^2\).

Coupling also lowers the barrier. With \(s=q-\tfrac12\), the lower eigenvalue of the two coupled zero-field energies is

\[
U_-=\lambda s^2+\frac{\lambda}{4}-\sqrt{\lambda^2s^2+J^2}.
\]

Away from \(s=0\), \(dU_-/ds=0\) requires the square root to equal \(\lambda/2\). Thus \(\lambda s^2=\lambda/4-J^2/\lambda\), and the minimum energy is \(-J^2/\lambda\). The top, at \(s=0\), is \(\lambda/4-J\). The barrier is their difference, \(\lambda/4-J+J^2/\lambda\).

For this isolated pair of sites the lowering is 0.022 eV and would raise the rate by 2.4 at fixed prefactor; coupling to the other neighbours, left out here, changes these values somewhat. If 0.2 eV is already the net barrier, this factor is already included.

### Unequal sites

Now give the sites random energies \(E_i\). For \(\Delta=E_j-E_i\), replacing \(\varepsilon\) by \(-\Delta\) in the barrier gives the rate \(\Gamma e^{-\Delta/2kT-\Delta^2/4\lambda kT}\). Multiplication by the equilibrium weight \(e^{-E_i/kT}\) produces \(\Gamma g_{ij}\), with

\[
g_{ij}=\exp\left[-\frac{E_i+E_j}{2kT}
-\frac{(E_i-E_j)^2}{4\lambda kT}\right]=g_{ji}.
\]

In a weak field, write each occupation as its equilibrium value times \(1+\phi_i\). To first order, the field changes the forward and reverse rates by relative amounts \(c\pm\varepsilon_{ij}/2kT\), where \(\varepsilon_{ij}\) is the energy gained from the field and \(c=\Delta\varepsilon_{ij}/(2\lambda kT)\). The common part \(c\) cancels, so the net flow is proportional to

\[
g_{ij}\left(\phi_i-\phi_j+\frac{\varepsilon_{ij}}{kT}\right).
\]

This is a resistor network. If \(g_{\rm eff}\) is its conductance relative to a uniform lattice with \(g_{ij}=1\), the mobility is multiplied by \(g_{\rm eff}/\langle e^{-E_i/kT}\rangle\).

On a lattice of 27 random sites, this factor and a direct steady-state solution of the hop equations both gave 0.378. For independent Gaussian energies of standard deviation 0.05 eV, eight lattices of \(12^3\) sites gave a mean of 0.24 with a sample spread of 0.03. The mobility becomes about \(3.7\times10^{-5}\ \mathrm{cm^2/Vs}\).

### Traps

Let there be \(x_t\) traps per ordinary site, each deeper by \(E_t\) and off the conducting path. For dilute carriers in equilibrium with the traps, the ratio of trapped to mobile charge is \(x_te^{E_t/kT}\). Since the mobile fraction alone drifts,

\[
\mu_t=\frac{\mu}{1+x_te^{E_t/kT}} .
\]

For \(E_t=0.4\) eV, \(1.9\times10^{-7}\) traps per site halve the mobility. With \(10^{-5}\) traps per site it falls to \(2.8\times10^{-6}\ \mathrm{cm^2/Vs}\).

This reduction describes a typical carrier only on long paths. In the 3.1 ns crossing above, a carrier makes roughly 80 hops, estimated from the zero-field dwell time. It would seldom meet a trap at that concentration, so the 5 nm film would show a few long delays rather than a uniformly slower drift. The average keeps the full factor: a side trap in balance with its host site holds \(e^{E_t/kT}\) times the host's occupation whatever the thickness. The mean crossing time over many carriers and trap positions is therefore still multiplied by \(1+x_te^{E_t/kT}\approx53\), while the typical crossing time is unchanged.

### Comparison with a real oxide

The parameters are round values roughly suited to self-trapped holes moving between oxygen sites in SiO2, the tunnel oxide of charge-trap memory. They do not describe its conduction electrons, which move in a wide band. A thin tunnel oxide can also be crossed by direct tunnelling; the hopping estimate concerns holes that have localized inside it.

The assumption most clearly broken in the amorphous film is that of identical, trap-free sites. In the examples above, disorder lowers the mobility about fourfold and equilibrated traps about fiftyfold. When waiting times are so broad that carriers do not equilibrate during transit, the apparent mobility depends on thickness and time, and no single value describes the film. The value \(1.5\times10^{-4}\ \mathrm{cm^2/Vs}\) is then a reference for hopping between equivalent sites, not a prediction for a particular device. The numerical output below lists the values behind these estimates.

## Table of computed values

```
hop length a = 0.30 nm
barrier E = 0.200 eV
prefactor nu per neighbour = 1.00e+13 1/s
temperature T = 300.0 K
thermal energy kT = 0.025852 eV
ratio E/kT = 7.7363 (no unit)
Boltzmann factor = 4.3666e-04 (no unit)
hop rate per neighbour = 4.3666e+09 1/s
mean dwell time = 38.17 ps
vibration time 1/nu = 0.100 ps
diffusion coefficient D = 3.9300e-06 cm2/s
simulated D / (a^2 Gamma) = 1.0003 (no unit)
mobility prefactor = 0.3481 cm2/Vs
mobility at 300 K = 1.5202e-04 cm2/Vs
mobility at 300 K, SI = 1.5202e-08 m2/Vs
mobility from weak-field drift = 1.5202e-04 cm2/Vs
mobility if nu is total escape prefactor = 2.534e-05 cm2/Vs
band-transport scale e a^2/hbar = 1.367 cm2/Vs
apparent activation of mobility = 0.1741 eV
mobility factor for 0.05 eV change = 6.918
barrier giving 1e-4 cm2/Vs = 0.2108 eV
mobility at 358 K = 4.4614e-04 cm2/Vs
ratio of mobilities 358 K/300 K = 2.935
reorganization energy lambda = 0.800 eV
at 1 MV/cm: eFa = 0.030 eV, x = 0.580, v/(mu F) = 1.046
at 5 MV/cm: eFa = 0.150 eV, x = 2.901, v/(mu F) = 2.382
at 10 MV/cm: eFa = 0.300 eV, x = 5.802, v/(mu F) = 9.611
film thickness = 5.0 nm
drift time across film at 1 MV/cm = 3.146 ns
soft mode quantum h nu = 0.04136 eV
soft mode tunnelling factor = 1.562
stiff mode quantum (rough) = 0.130 eV
stiff mode tunnelling factor = 22.31
coupling J matching nu = 0.02311 eV
adiabatic barrier lowering = 0.02244 eV
rate factor from this lowering = 2.382
site disorder sigma = 0.050 eV
disorder mobility factor, mean = 0.241 (8 samples)
disorder factor, sample spread = 0.031
mobility with disorder = 3.670e-05 cm2/Vs
small lattice: network factor = 0.37805
small lattice: master-equation factor = 0.37805
trap depth = 0.40 eV
traps per site that halve mobility = 1.907e-07
chosen traps per site = 1.0e-05
trap mobility factor = 0.0187
mobility with traps = 2.844e-06 cm2/Vs
```
